# Squared simplex spins and Maxwell counting on kagome and pyrochlore lattices: a program that tests the result

```python
"""Corner-sharing simplex antiferromagnets and Maxwell counting.

Result under test, for unit spins S_i with n components and J = 1:
  sum_bonds S_i.S_j = (1/2) sum_a |L_a|^2 - N,  L_a = total spin of simplex a,
  F = N(n-1) - n Ns = Ns [n(q-2) - q]/2,
where N = number of spins, Ns = number of simplices, q = spins per simplex.
A regular periodic ground state has F + n zero modes. Special states
(coplanar kagome, XY pyrochlore) have other numbers, also tested here.
Bonds come from distances in space; simplices come from the cell labels.
"""
from itertools import product
import numpy as np
from scipy.sparse.csgraph import connected_components
from scipy.spatial.transform import Rotation

rng = np.random.default_rng(7)


def build_lattice(dim, size):
    """Kagome (dim=2) or pyrochlore (dim=3), nearest distance 1, periodic."""
    if dim == 2:
        vectors = np.array([[2.0, 0.0], [1.0, np.sqrt(3.0)]])
    else:
        vectors = np.sqrt(2.0) * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
    q = dim + 1
    steps = np.vstack([np.zeros(dim, int), np.eye(dim, dtype=int)])
    cells = np.array(list(product(range(size), repeat=dim)))

    def site(cell, sub):
        return int(np.ravel_multi_index(tuple(cell % size), (size,) * dim)) * q + sub

    n_spins = q * len(cells)
    incidence = np.zeros((2 * len(cells), n_spins))
    positions = np.zeros((n_spins, dim))
    for c, cell in enumerate(cells):
        for sub in range(q):
            positions[site(cell, sub)] = (cell + 0.5 * steps[sub]) @ vectors
            incidence[2 * c, site(cell, sub)] = 1
            incidence[2 * c + 1, site(cell - steps[sub], sub)] = 1
    difference = positions[:, None] - positions[None]
    bonds = np.zeros((n_spins, n_spins))
    for image in product((-1, 0, 1), repeat=dim):
        shift = size * (np.array(image) @ vectors)
        bonds += np.abs(np.linalg.norm(difference + shift, axis=2) - 1) < 1e-6
    return incidence, bonds, np.repeat(cells, q, axis=0), np.tile(np.arange(q), len(cells))


def normalize(spins):
    return spins / np.linalg.norm(spins, axis=1, keepdims=True)


def bond_energy(bonds, spins):
    return 0.5 * np.sum(bonds * (spins @ spins.T))


def tangent_basis(spins):
    n_spins, n = spins.shape
    basis = np.zeros((n_spins * n, n_spins * (n - 1)))
    for i, s in enumerate(spins):
        perpendicular = np.linalg.svd(s[None, :])[2][1:]
        basis[i * n:(i + 1) * n, i * (n - 1):(i + 1) * (n - 1)] = perpendicular.T
    return basis


def constraint_matrix(incidence, spins):
    basis = tangent_basis(spins)
    return np.kron(incidence, np.eye(spins.shape[1])) @ basis, basis


def zero_modes(bonds, spins):
    """Zero eigenvalues of the energy Hessian, built from bonds and local fields."""
    n_spins, n = spins.shape
    local_field = bonds @ spins
    stiffness = -np.sum(local_field * spins, axis=1)
    basis = tangent_basis(spins)
    hessian = basis.T @ np.kron(bonds + np.diag(stiffness), np.eye(n)) @ basis
    values = np.linalg.eigvalsh(hessian)
    count = int(np.sum(values < 1e-10))
    assert values[0] > -1e-10          # a minimum: no negative curvature
    assert values[count] > 1e-7        # clear gap above the numerical zeros
    return count, values[count]


def relax(incidence, spins, descent_steps=3000):
    """Bring all simplex spins to zero: descent, then Gauss-Newton."""
    spins = spins.copy()
    for _ in range(descent_steps):
        spins = normalize(spins - 0.15 * incidence.T @ (incidence @ spins))
    for _ in range(12):
        total = incidence @ spins
        if np.abs(total).max() < 1e-14:
            break
        matrix, basis = constraint_matrix(incidence, spins)
        step = np.linalg.lstsq(matrix, -total.ravel(), rcond=1e-8)[0]
        spins = normalize(spins + (basis @ step).reshape(spins.shape))
    assert np.abs(incidence @ spins).max() < 1e-11
    return spins


def maxwell_per_simplex(n, q):
    return (n * (q - 2) - q) / 2


# ---- square identity on random spins, bonds taken from geometry
pyro = build_lattice(3, 3)
kago = build_lattice(2, 6)
print("Energies in units of J; all counts are pure numbers")
for name, (inc, bonds, _, _) in (("kagome", kago), ("pyrochlore", pyro)):
    ns, nspin = inc.shape
    for n in (2, 3, 4):
        spins = normalize(rng.normal(size=(nspin, n)))
        direct = bond_energy(bonds, spins)
        squares = 0.5 * np.sum((inc @ spins) ** 2)
        assert abs(direct - (squares - nspin)) < 1e-9
        if n == 3:
            print(f"{name}: spins N = {nspin}, simplices Ns = {ns}, "
                  f"bonds = {int(bonds.sum() / 2)}")
            print(f"  random n=3 state: bond energy = {direct:.6f} J, "
                  f"half sum of squares = {squares:.6f} J")
    for n in (2, 3, 4):
        degrees, constraints = nspin * (n - 1), n * ns
        q = int(inc[0].sum())
        assert degrees - constraints == ns * maxwell_per_simplex(n, q)
        print(f"  n={n}: D = {degrees}, K = {constraints}, F = {degrees - constraints}, "
              f"F/Ns = {(degrees - constraints) / ns:.2f}")

# ---- generic pyrochlore ground states: F + n zero modes
print("Relaxed random pyrochlore states")
regular_state = None
for size, n, samples in ((3, 3, 3), (3, 4, 3), (4, 3, 1)):
    inc, bonds = (pyro if size == 3 else build_lattice(3, size))[:2]
    ns, nspin = inc.shape
    expected = ns * maxwell_per_simplex(n, 4) + n
    gaps = []
    for _ in range(samples):
        spins = relax(inc, normalize(rng.normal(size=(nspin, n))))
        assert abs(bond_energy(bonds, spins) + nspin) < 1e-9
        count, gap = zero_modes(bonds, spins)
        assert count == expected
        gaps.append(gap)
        if size == 3 and n == 3:
            regular_state = spins
    print(f"  N={nspin}, n={n}, states={samples}: zero modes = {count}, "
          f"F + n = {expected:.0f}, lowest nonzero eigenvalue = {min(gaps):.2e} J")

# ---- a zero mode of a regular state continues to a true ground-state path
inc = pyro[0]
matrix, basis = constraint_matrix(inc, regular_state)
_, singular, right = np.linalg.svd(matrix)
kernel = right[int(np.sum(singular > 1e-6)):]
mode = (basis @ (kernel.T @ rng.normal(size=len(kernel)))).reshape(regular_state.shape)
mode *= np.sqrt(len(mode)) / np.linalg.norm(mode)
corrections = []
for amplitude in (2e-4, 1e-4):
    start = normalize(regular_state + amplitude * mode)
    corrections.append(np.linalg.norm(relax(inc, start, 0) - start))
ratio = corrections[0] / corrections[1]
assert abs(ratio - 4) < 0.2            # correction is of second order
print(f"  path correction ratio on halving the amplitude = {ratio:.4f}")

# ---- coplanar kagome states
inc, bonds, cells, sub = kago
ns, nspin = inc.shape
colourings = {"q=0": sub % 3,
              "root3 x root3": (sub + 2 * cells[:, 0] + cells[:, 1]) % 3}
print("Coplanar kagome states")
for name, colour in colourings.items():
    for n in (2, 3, 4):
        spins = np.zeros((nspin, n))
        spins[:, 0] = np.cos(2 * np.pi * colour / 3)
        spins[:, 1] = np.sin(2 * np.pi * colour / 3)
        assert abs(bond_energy(bonds, spins) + nspin) < 1e-9
        count, _ = zero_modes(bonds, spins)
        expected = (n - 2) * (nspin // 3 + 1) + 1
        assert count == expected
        print(f"  {name}, n={n}: zero modes = {count}, "
              f"F = {ns * maxwell_per_simplex(n, 3):.0f}")

# ---- finite independent rotations of two-colour loops
for name, colour in colourings.items():
    spins = np.column_stack([np.cos(2 * np.pi * colour / 3),
                             np.sin(2 * np.pi * colour / 3), np.zeros(nspin)])
    members = np.flatnonzero(colour != 2)
    loops, label = connected_components(bonds[np.ix_(members, members)], directed=False)
    lengths = np.bincount(label)
    axis = spins[np.flatnonzero(colour == 2)[0]]
    rotated = spins.copy()
    for loop in range(loops):
        chosen = members[label == loop]
        turn = Rotation.from_rotvec(axis * rng.uniform(0, 2 * np.pi))
        rotated[chosen] = turn.apply(spins[chosen])
    largest = np.abs(inc @ rotated).max()
    assert largest < 1e-12
    assert abs(bond_energy(bonds, rotated) + nspin) < 1e-9
    thickness = np.linalg.svd(rotated, compute_uv=False)[-1]
    assert thickness > 0.1             # the rotated state is not coplanar
    print(f"  {name}: freely rotating loops = {loops}, spins per loop = {lengths[0]}")
    if name != "q=0":
        assert loops == nspin // 9 and np.all(lengths == 6)
        root3, hexagon = spins, members[label == 0]

# ---- second-order obstruction of linear zero modes in the root3 state
matrix, basis = constraint_matrix(inc, root3)
left, singular, right = np.linalg.svd(matrix)
rank = int(np.sum(singular > 1e-6))
stresses = left[:, rank:]


def second_order(mode):
    return (inc @ (-0.5 * np.sum(mode ** 2, axis=1)[:, None] * root3)).ravel()


hexagon_mode = np.zeros_like(root3)
hexagon_mode[hexagon] = np.cross(axis, root3[hexagon])
assert np.abs(inc @ hexagon_mode).max() < 1e-12
free = np.linalg.norm(stresses.T @ second_order(hexagon_mode))
assert free < 1e-10
mode = (basis @ (right[rank:].T @ rng.normal(size=len(right) - rank))).reshape(root3.shape)
mode *= np.sqrt(nspin) / np.linalg.norm(mode)
blocked = np.linalg.norm(stresses.T @ second_order(mode))
assert blocked > 0.01
bend = np.linalg.lstsq(matrix, -second_order(mode), rcond=1e-8)[0]
bend = (basis @ bend).reshape(root3.shape)
amplitude = 1e-3
path = normalize(root3 + amplitude * mode + amplitude ** 2 * bend)
quartic = 0.5 * np.sum((inc @ path) ** 2) / amplitude ** 4
assert abs(quartic / (0.5 * blocked ** 2) - 1) < 0.02   # next order in amplitude
print(f"  root3 random zero mode (rms 1 per spin): obstruction norm = {blocked:.4f}")
print(f"  quartic coefficient: from path = {quartic:.4f} J, "
      f"from obstruction = {0.5 * blocked ** 2:.4f} J")

# ---- XY pyrochlore: antiparallel chains with free angles
inc, bonds, _, sub = pyro
ns, nspin = inc.shape
same_pair = (sub[:, None] // 2) == (sub[None, :] // 2)
chains, label = connected_components(bonds * same_pair, directed=False)
chain_angle = np.zeros(chains)
for chain in range(chains):
    pair = sub[np.flatnonzero(label == chain)[0]] // 2
    chain_angle[chain] = rng.uniform(0, 1) if pair == 0 else rng.uniform(1.3, 1.9)
print("XY pyrochlore states (n=2, F = 0)")
for name, angles, expected in (("noncollinear chains", chain_angle, 2 * 3 ** 2),
                               ("collinear", 0 * chain_angle, nspin // 2 + 1)):
    phase = angles[label] + np.pi * (sub % 2)
    spins = np.column_stack([np.cos(phase), np.sin(phase)])
    assert abs(bond_energy(bonds, spins) + nspin) < 1e-9
    count, _ = zero_modes(bonds, spins)
    assert count == expected
    print(f"  {name}: chains = {chains}, zero modes = {count}")
assert chains == 2 * 3 ** 2

print("all tests passed")
```

Printed output:

```
Energies in units of J; all counts are pure numbers
kagome: spins N = 108, simplices Ns = 72, bonds = 216
  random n=3 state: bond energy = -12.578778 J, half sum of squares = 95.421222 J
  n=2: D = 108, K = 144, F = -36, F/Ns = -0.50
  n=3: D = 216, K = 216, F = 0, F/Ns = 0.00
  n=4: D = 324, K = 288, F = 36, F/Ns = 0.50
pyrochlore: spins N = 108, simplices Ns = 54, bonds = 324
  random n=3 state: bond energy = -7.220415 J, half sum of squares = 100.779585 J
  n=2: D = 108, K = 108, F = 0, F/Ns = 0.00
  n=3: D = 216, K = 162, F = 54, F/Ns = 1.00
  n=4: D = 324, K = 216, F = 108, F/Ns = 2.00
Relaxed random pyrochlore states
  N=108, n=3, states=3: zero modes = 57, F + n = 57, lowest nonzero eigenvalue = 5.00e-02 J
  N=108, n=4, states=3: zero modes = 112, F + n = 112, lowest nonzero eigenvalue = 4.75e-02 J
  N=256, n=3, states=1: zero modes = 131, F + n = 131, lowest nonzero eigenvalue = 4.72e-02 J
  path correction ratio on halving the amplitude = 4.0000
Coplanar kagome states
  q=0, n=2: zero modes = 1, F = -36
  q=0, n=3: zero modes = 38, F = 0
  q=0, n=4: zero modes = 75, F = 36
  root3 x root3, n=2: zero modes = 1, F = -36
  root3 x root3, n=3: zero modes = 38, F = 0
  root3 x root3, n=4: zero modes = 75, F = 36
  q=0: freely rotating loops = 6, spins per loop = 12
  root3 x root3: freely rotating loops = 12, spins per loop = 6
  root3 random zero mode (rms 1 per spin): obstruction norm = 3.9310
  quartic coefficient: from path = 7.7264 J, from obstruction = 7.7264 J
XY pyrochlore states (n=2, F = 0)
  noncollinear chains: chains = 18, zero modes = 18
  collinear: chains = 18, zero modes = 55
all tests passed
```
